# The decay exponent of the Thomas-Fermi tail and Sommerfeld's screening function: test program

```python
"""
Result under test: the neutral-atom Thomas-Fermi function phi(x), defined by
    phi'' = phi**1.5 / sqrt(x),  phi(0) = 1,  phi(infinity) = 0,
approaches 144/x**3 with a relative correction eps = F * x**(-lam),
    lam = (sqrt(73) - 7)/2,
and this exponent gives Sommerfeld's approximation
    phi_S = (1 + (x/144**(1/3))**lam)**(-3/lam).
Symbols: x = reduced distance, t = ln x, F = amplitude of the correction,
kappa = second-order coefficient in eps = u + kappa*u**2, u = F*x**(-lam),
B = -phi'(0).  The example is a head-on collision of two Os atoms.
Atomic units inside the program; nm, eV and keV in the example's output.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.optimize import brentq

lam = (np.sqrt(73.0) - 7.0) / 2.0
grow = (np.sqrt(73.0) + 7.0) / 2.0
kappa = 4.5 / (18.0 - 14.0 * lam)
x_scale = 144.0 ** (1.0 / 3.0)

# --- symbolic linearisation of the original equation -----------------------
xs = sp.symbols("x", positive=True)
eta, sig = sp.symbols("eta sigma", real=True)
trial = 144 / xs**3 * (1 + eta * xs**(-sig))
residual = sp.diff(trial, xs, 2) - trial**sp.Rational(3, 2) / sp.sqrt(xs)
assert sp.simplify(residual.subs(eta, 0)) == 0
first_order = sp.diff(residual, eta).subs(eta, 0) * xs**(sig + 5) / 144
first_order = sp.simplify(sp.expand(first_order))
assert xs not in first_order.free_symbols
roots = sorted(float(v) for v in sp.solve(first_order, sig))
assert np.allclose(roots, [-grow, lam], atol=1e-12)

# --- boundary-value solution for L = ln(phi), no use of lam ----------------
t_left, t_right = np.log(1e-6), np.log(1e8)


def log_equation(t, y):
    return np.vstack((y[1], y[1] - y[1]**2 + np.exp(1.5 * t + 0.5 * y[0])))


def boundary(ya, yb):
    # phi - x*phi' tends to phi(0) = 1; far away the leading tail is imposed
    return np.array([np.exp(ya[0]) * (1.0 - ya[1]) - 1.0,
                     yb[0] - np.log(144.0) + 3.0 * t_right])


mesh = np.linspace(t_left, t_right, 4001)
x_mesh = np.exp(mesh)
guess = np.vstack((-3.0 * np.log1p(x_mesh / x_scale),
                   -3.0 * x_mesh / (x_mesh + x_scale)))
bvp = solve_bvp(log_equation, boundary, mesh, guess, tol=1e-9,
                max_nodes=40000)
assert bvp.success, bvp.message


def phi_tf(x):
    return np.exp(bvp.sol(np.log(x))[0])


def correction(x):
    t = np.log(x)
    return np.expm1(bvp.sol(t)[0] - np.log(144.0) + 3.0 * t)


def local_exponent(x):
    eps = correction(x)
    return -(bvp.sol(np.log(x))[1] + 3.0) * (1.0 + eps) / eps


# --- outward shooting from the nucleus in s = sqrt(x) ----------------------
def radial(s, y):
    return [2.0 * s * y[1], 2.0 * max(y[0], 0.0)**1.5]


def hits_zero(s, y):
    return y[0]


def turns_up(s, y):
    return y[1]


hits_zero.terminal = True
turns_up.terminal = True
low, high = 1.5, 1.7
for _ in range(50):
    middle = 0.5 * (low + high)
    shot = solve_ivp(radial, (0.0, 12.0), [1.0, -middle], method="DOP853",
                     rtol=1e-12, atol=1e-14, events=(hits_zero, turns_up))
    if len(shot.t_events[0]):
        high = middle
    elif len(shot.t_events[1]):
        low = middle
    else:
        break
B_shoot = 0.5 * (low + high)
x_check = np.array([1.0, 5.0, 10.0])
profile = solve_ivp(radial, (0.0, np.sqrt(10.0)), [1.0, -B_shoot],
                    method="DOP853", rtol=1e-12, atol=1e-14,
                    t_eval=np.sqrt(x_check))
assert np.allclose(profile.y[0], phi_tf(x_check), rtol=1e-6, atol=0)

# --- exponent, amplitude and second-order coefficient from the solution ----
x_far = np.array([1e2, 1e3, 1e4, 1e5, 1e6])
exponents = np.array([local_exponent(x) for x in x_far])
assert np.all(np.diff(np.abs(exponents - lam)) < 0)
assert abs(exponents[-1] - lam) < 3e-4   # remaining second-order term
x_fit = np.array([1e3, 1e4, 1e5])
y_fit = x_fit**(-lam)
coef = np.linalg.solve(np.vander(y_fit, 3, increasing=True),
                       correction(x_fit) / y_fit)
F_bvp, kappa_bvp = coef[0], coef[1] / coef[0]**2
assert abs(kappa_bvp - kappa) < 1.5e-3

# --- inward integration from the saddle: one curve up to scaling -----------


def saddle(t, y):
    return [y[1], 7.0 * y[1] - 12.0 * y[0]
            + 12.0 * np.expm1(1.5 * np.log1p(y[0]))]


eps_start, x_start, x_join = -1e-5, 1e8, 10.0
inward = solve_ivp(saddle, (np.log(x_start), np.log(x_join)),
                   [eps_start, -lam * eps_start], method="DOP853",
                   rtol=1e-11, atol=1e-17)
e_join, de_join = inward.y[:, -1]
phi_join = 144.0 * (1.0 + e_join) / x_join**3
slope_join = 144.0 * (de_join - 3.0 * (1.0 + e_join)) / x_join**4
core = solve_ivp(radial, (np.sqrt(x_join), 0.0), [phi_join, slope_join],
                 method="DOP853", rtol=1e-12, atol=1e-14)
phi_zero, slope_zero = core.y[:, -1]
B_saddle = -slope_zero / phi_zero**(4.0 / 3.0)
stretch = phi_zero**(1.0 / 3.0)
F_saddle = (eps_start - kappa * eps_start**2) * (stretch * x_start)**lam
assert abs(B_saddle - B_shoot) < 1e-6
assert abs(F_saddle / F_bvp - 1.0) < 1e-4

# --- a generic disturbance of the tail follows the growing mode ------------
away = solve_ivp(saddle, (0.0, 2.0), [0.0, 1e-10], method="DOP853",
                 rtol=1e-11, atol=1e-20)
grow_measured = away.y[1, -1] / away.y[0, -1]
assert abs(grow_measured - grow) < 1e-3


# --- Sommerfeld's function -------------------------------------------------
def phi_family(x, p):
    return (1.0 + (x / x_scale)**p)**(-3.0 / p)


n_s = 3.0 / lam
F_somm = -n_s * 144.0**(lam / 3.0)
kappa_somm = (n_s + 1.0) / (2.0 * n_s)
mp.mp.dps = 50
lam_mp = (mp.sqrt(73) - 7) / 2
x_mp = mp.mpf(10)**12
phi_mp = (1 + (x_mp / mp.cbrt(144))**lam_mp)**(-3 / lam_mp)
eps_mp = phi_mp * x_mp**3 / 144 - 1
assert abs(float(eps_mp * x_mp**lam_mp) / F_somm - 1.0) < 1e-6
u_mp = -3 / lam_mp * mp.cbrt(144)**lam_mp * x_mp**(-lam_mp)
assert abs(float((eps_mp / u_mp - 1) / u_mp) - kappa_somm) < 1e-6
assert abs(n_s - (lam + 7.0) / 2.0) < 1e-12
chord = [(1.0 - phi_family(x, lam)) / x for x in (1e-8, 1e-6)]
assert abs(np.log(chord[0] / chord[1]) / np.log(100.0) - (1 - lam)) < 1e-3
x_scan = np.geomspace(1e-3, 1e6, 4000)
worst = {}
for p in (lam, 0.8):
    err = phi_family(x_scan, p) / phi_tf(x_scan) - 1.0
    i_max = np.argmax(np.abs(err))
    worst[p] = (100.0 * err[i_max], x_scan[i_max])
assert abs(worst[0.8][0]) < abs(worst[lam][0])

# --- example: Os on Os -----------------------------------------------------
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
Z, mass_u, spacing_nm = 76, 190.2, 0.27
mass = mass_u * const.atomic_mass / const.m_e
factor = 0.5 * (3.0 * np.pi / 4.0)**(2.0 / 3.0)
b_atom = factor / Z**(1.0 / 3.0)
a_firsov = factor / (2.0 * np.sqrt(Z))**(2.0 / 3.0)
a_lindhard = factor / np.sqrt(2.0 * Z**(2.0 / 3.0))
a_zbl = factor / (2.0 * Z**0.23)

# the local density built from phi must contain Z electrons
r_grid = b_atom * x_mesh
density = (2.0 * Z * phi_tf(x_mesh) / r_grid)**1.5 / (3.0 * np.pi**2)
electrons = simpson(4.0 * np.pi * r_grid**3 * density, x=mesh)
assert abs(electrons / Z - 1.0) < 1e-6


def phi_zbl(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def somm(x):
    return phi_family(x, lam)


def tail(x):
    return 144.0 / x**3


def pair_energy(r, screen, a):
    # screened Coulomb form, not the Thomas-Fermi energy of two atoms;
    # superposed atomic densities give an upper bound to the latter, and at
    # the Os spacing that bound lies far below this form with phi_tf
    return Z**2 / r * screen(r / a)


def closest(E_lab, screen, a):
    return brentq(lambda r: pair_energy(r, screen, a) / (0.5 * E_lab) - 1.0,
                  1e-3, 50.0, xtol=1e-12)


models = (("Thomas-Fermi", phi_tf, a_firsov), ("Sommerfeld", somm, a_firsov),
          ("bare tail", tail, a_firsov), ("ZBL", phi_zbl, a_zbl),
          ("TF, Lindhard length", phi_tf, a_lindhard))
energies_keV = (100.0, 1.0, 0.1)
E_main = energies_keV[0] * 1e3 / hartree_eV
r_main = closest(E_main, phi_tf, a_firsov)


# laboratory-frame trajectory: target at rest, both atoms free to move
def two_body(time, y):
    r = y[1] - y[0]
    log_slope = bvp.sol(np.log(r / a_firsov))[1]
    force = pair_energy(r, phi_tf, a_firsov) * (1.0 - log_slope) / r
    return [y[2], y[3], -force / mass, force / mass]


def equal_speed(time, y):
    return y[2] - y[3]


equal_speed.terminal = True
speed = np.sqrt(2.0 * E_main / mass)
flight = solve_ivp(two_body, (0.0, 60.0 / speed), [-20.0, 0.0, speed, 0.0],
                   method="DOP853", rtol=1e-10, atol=1e-12,
                   events=equal_speed)
assert len(flight.t_events[0]) == 1
r_flight = flight.y_events[0][0][1] - flight.y_events[0][0][0]
assert abs(r_flight / r_main - 1.0) < 1e-4   # finite starting distance

x_ten = np.exp(brentq(lambda t: correction(np.exp(t)) + 0.1,
                      np.log(50.0), np.log(1e5)))
d = spacing_nm / bohr_nm
stopping = 8 * np.pi * Z**(1 / 6) * Z**2 / (2 * Z**(2 / 3))**1.5 * speed
loss_eV = stopping * np.sqrt(2.0) / d**3 * d * hartree_eV

# --- output ----------------------------------------------------------------
print(f"decay exponent lam = {lam:.6f}; growth exponent = {grow:.6f}")
print(f"growth exponent measured = {grow_measured:.5f}")
for x, p in zip(x_far, exponents):
    print(f"x = {x:.0e}: eps = {correction(x):.6f}, local exponent = {p:.5f}")
print(f"initial slope B: shooting {B_shoot:.7f}, from saddle {B_saddle:.7f}")
print(f"amplitude F: boundary-value {F_bvp:.4f}, from saddle {F_saddle:.4f}")
print(f"kappa: formula {kappa:.5f}, numerical {kappa_bvp:.5f}")
print(f"Sommerfeld: 3/lam = {n_s:.4f}, 144^(1/3) = {x_scale:.4f}")
print(f"Sommerfeld: amplitude = {F_somm:.4f}, kappa = {kappa_somm:.5f}")
for x in (0.1, 1.0, 10.0, 100.0):
    print(f"x = {x:g}: phi TF {phi_tf(x):.4e}, Sommerfeld {somm(x):.4e}, "
          f"tail {tail(x):.4e}")
for p in (lam, 0.8):
    print(f"p = {p:.3f}: largest error {worst[p][0]:.2f} % "
          f"at x = {worst[p][1]:.3g} (x from 1e-3 to 1e6)")
print(f"tail good to 10 % from x = {x_ten:.1f}")
print(f"Os: Z = {Z}, mass = {mass_u} u, rough spacing = {spacing_nm} nm")
print(f"electrons in the Thomas-Fermi Os atom = {electrons:.5f}")
print(f"single-atom length b = {b_atom * bohr_nm:.6f} nm")
print(f"pair length, Firsov = {a_firsov * bohr_nm:.6f} nm")
print(f"pair length, Lindhard = {a_lindhard * bohr_nm:.6f} nm")
print(f"pair length, ZBL = {a_zbl * bohr_nm:.6f} nm")
print(f"screening-function tail good to 10 % from r = {x_ten * a_firsov * bohr_nm:.2f} nm")
for E_keV in energies_keV:
    E = E_keV * 1e3 / hartree_eV
    print(f"closest approach in the screened Coulomb form, lab energy {E_keV:g} keV "
          f"(centre of mass {0.5 * E_keV:g} keV):")
    for name, screen, a in models:
        r = closest(E, screen, a)
        print(f"  {name}: {r * bohr_nm:.5f} nm, x = {r / a:.2f}")
print(f"trajectory check at 100 keV: {r_flight * bohr_nm:.5f} nm")
print(f"screened Coulomb energy (not two-atom Thomas-Fermi) at the spacing (x = {d / a_firsov:.2f} with Firsov):")
for name, screen, a in models[:4]:
    print(f"  {name}: {pair_energy(d, screen, a) * hartree_eV:.2f} eV")
print(f"electronic loss per spacing at 100 keV = {loss_eV:.0f} eV "
      f"({100 * loss_eV / (energies_keV[0] * 1e3):.2f} %)")
print(f"inner-shell speed over c, Z*alpha = {Z * const.fine_structure:.3f}")
print("finished without a failed check")
```

Running it gives:

```
decay exponent lam = 0.772002; growth exponent = 7.772002
growth exponent measured = 7.77202
x = 1e+02: eps = -0.303871, local exponent = 0.61230
x = 1e+03: eps = -0.061615, local exponent = 0.74177
x = 1e+04: eps = -0.010764, local exponent = 0.76679
x = 1e+05: eps = -0.001830, local exponent = 0.77112
x = 1e+06: eps = -0.000310, local exponent = 0.77185
initial slope B: shooting 1.5880710, from saddle 1.5880710
amplitude F: boundary-value -13.2710, from saddle -13.2710
kappa: formula 0.62570, numerical 0.62559
Sommerfeld: 3/lam = 3.8860, 144^(1/3) = 5.2415
Sommerfeld: amplitude = -13.9612, kappa = 0.62867
x = 0.1: phi TF 8.8170e-01, Sommerfeld 8.3638e-01, tail 1.4400e+05
x = 1: phi TF 4.2401e-01, Sommerfeld 3.8510e-01, tail 1.4400e+02
x = 10: phi TF 2.4314e-02, Sommerfeld 2.2774e-02, tail 1.4400e-01
x = 100: phi TF 1.0024e-04, Sommerfeld 9.8498e-05, tail 1.4400e-04
p = 0.772: largest error -9.30 % at x = 1.44 (x from 1e-3 to 1e6)
p = 0.800: largest error -3.41 % at x = 0.32 (x from 1e-3 to 1e6)
tail good to 10 % from x = 516.4
Os: Z = 76, mass = 190.2 u, rough spacing = 0.27 nm
electrons in the Thomas-Fermi Os atom = 76.00000
single-atom length b = 0.011060 nm
pair length, Firsov = 0.006968 nm
pair length, Lindhard = 0.007821 nm
pair length, ZBL = 0.008652 nm
screening-function tail good to 10 % from r = 3.60 nm
closest approach in the screened Coulomb form, lab energy 100 keV (centre of mass 50 keV):
  Thomas-Fermi: 0.02308 nm, x = 3.31
  Sommerfeld: 0.02216 nm, x = 3.18
  bare tail: 0.05335 nm, x = 7.66
  ZBL: 0.02406 nm, x = 2.78
  TF, Lindhard length: 0.02460 nm, x = 3.15
closest approach in the screened Coulomb form, lab energy 1 keV (centre of mass 0.5 keV):
  Thomas-Fermi: 0.12418 nm, x = 17.82
  Sommerfeld: 0.12222 nm, x = 17.54
  bare tail: 0.16872 nm, x = 24.21
  ZBL: 0.09767 nm, x = 11.29
  TF, Lindhard length: 0.13441 nm, x = 17.19
closest approach in the screened Coulomb form, lab energy 0.1 keV (centre of mass 0.05 keV):
  Thomas-Fermi: 0.24787 nm, x = 35.57
  Sommerfeld: 0.24541 nm, x = 35.22
  bare tail: 0.30003 nm, x = 43.06
  ZBL: 0.15604 nm, x = 18.04
  TF, Lindhard length: 0.26908 nm, x = 34.40
trajectory check at 100 keV: 0.02308 nm
screened Coulomb energy (not two-atom Thomas-Fermi) at the spacing (x = 38.75 with Firsov):
  Thomas-Fermi: 37.13 eV
  Sommerfeld: 35.95 eV
  bare tail: 76.23 eV
  ZBL: 1.64 eV
electronic loss per spacing at 100 keV = 299 eV (0.30 %)
inner-shell speed over c, Z*alpha = 0.555
finished without a failed check
```
